# Half the Perdew-Zunger correction: equilibrium bonds versus stretched H2+: a numerical check

```python
# Result under test: with the Perdew-Zunger (PZ) term scaled by alpha, a symmetric
# two-site bond has the energy error  e(alpha) = c + N*(1-alpha)*s.
#   N = number of electrons, s = self-interaction energy of one shared electron,
#   c = correlation energy missing from the fully corrected (alpha = 1) energy.
# One electron has c = 0, so alpha = 1/2 leaves half of the error. Two electrons have
# c > 0, and alpha = 1/2 beats alpha = 0 and 1 exactly if 2c/3 < |s| < 2c (s < 0).
# Model: U on-site repulsion, V intersite repulsion, t hopping (all in eV), and
# local exchange -(U/2)*sum n_sigma^(4/3), exact for one electron on one site.
# Real systems: S = Hartree + xc energy of a single spin-orbital density.
import numpy as np
from scipy.constants import physical_constants
from scipy.linalg import eigh
from pyscf import gto, dft, scf

EV = physical_constants["Hartree energy in eV"][0]


# ---------- two-site model ----------
def hartree_sites(na, nb, U, V):
    return 0.5 * U * (na**2 + nb**2) + V * na * nb


def exchange_sites(pa, pb, U):
    return -0.5 * U * (pa**(4 / 3) + pb**(4 / 3))


def minimize_pair(U, V, t, alpha):
    """Global grid minimum over both spin orbitals (cos, sin)."""
    angle = np.linspace(0, np.pi / 2, 181)
    up, down = np.meshgrid(angle, angle, indexing="ij")
    ua, ub = np.cos(up)**2, np.sin(up)**2
    da, db = np.cos(down)**2, np.sin(down)**2
    energy = -t * (np.sin(2 * up) + np.sin(2 * down))
    energy = energy + hartree_sites(ua + da, ub + db, U, V)
    for pa, pb in ((ua, ub), (da, db)):
        x = exchange_sites(pa, pb, U)
        energy = energy + x - alpha * (hartree_sites(pa, pb, U, V) + x)
    return energy.min()


def exact_pair(U, V, t):
    """Determinants: both on A, both on B, up A/down B, up B/down A."""
    h = np.diag([U, U, V, V]).astype(float)
    h[:2, 2:] = -t
    h[2:, :2] = -t
    return np.linalg.eigvalsh(h)[0]


def shared_self_interaction(U, V):
    return (U + V) / 4 - 2**(-4 / 3) * U


def missing_correlation(U, V, t):
    return np.sqrt(4 * t**2 + (U - V)**2 / 4) - 2 * t


U, V, T = 10.0, 4.0, 4.0
ALPHAS = (0.0, 0.5, 1.0)
window_seen = set()
for v, t in ((4.0, 4.0), (4.0, 3.2), (4.0, 8.0), (4.0, 12.0), (4.6, 3.0)):
    s = shared_self_interaction(U, v)
    c = missing_correlation(U, v, t)
    err = [minimize_pair(U, v, t, a) - exact_pair(U, v, t) for a in ALPHAS]
    assert np.allclose(err, [c + 2 * (1 - a) * s for a in ALPHAS], atol=1e-9)
    half_wins = abs(err[1]) < min(abs(err[0]), abs(err[2]))
    assert half_wins == (2 * c / 3 < abs(s) < 2 * c)
    window_seen.add(half_wins)
assert window_seen == {True, False}

s_bond = shared_self_interaction(U, V)
c_bond = missing_correlation(U, V, T)
pair_errors = [minimize_pair(U, V, T, a) - exact_pair(U, V, T) for a in ALPHAS]
best_alpha = 1 - c_bond / (2 * abs(s_bond))

# Stretched one-electron ion: exact energy is zero for every sharing ratio.
p = np.linspace(0, 1, 2001)
ion_curve = hartree_sites(p, 1 - p, U, 0.0) + exchange_sites(p, 1 - p, U)
ion_errors = [(ion_curve - a * ion_curve).min() for a in ALPHAS]
s_far = shared_self_interaction(U, 0.0)
assert np.allclose(ion_errors, [s_far, s_far / 2, 0], atol=1e-9)

print("MODEL: U, V, t (eV): %.1f %.1f %.1f" % (U, V, T))
print("Shared-electron self-interaction s in bond (eV): %.4f" % s_bond)
print("Missing correlation c in bond (eV): %.4f" % c_bond)
print("Bond errors, alpha=0, 1/2, 1 (eV): %.4f %.4f %.4f" % tuple(pair_errors))
print("Best alpha for this bond: %.3f" % best_alpha)
print("V/U below which s is negative: %.4f" % (2**(2 / 3) - 1))
print("Window for |s| where 1/2 wins (eV): %.4f to %.4f"
      % (2 * c_bond / 3, 2 * c_bond))
print("Stretched-ion errors, alpha=0, 1/2, 1 (eV): %.4f %.4f %.4f"
      % tuple(abs(x) * np.sign(x) + 0.0 for x in ion_errors))


# ---------- real one-electron densities and molecules ----------
def orbital_self_energies(mol, grids, orbitals, xc):
    """Hartree and xc energies (hartree) of each single spin-orbital density."""
    dms = np.array([np.outer(o, o) for o in orbitals.T])
    eri = mol.intor("int2e", aosym="s8")
    vj = scf.hf.dot_eri_dm(eri, dms, hermi=1, with_k=False)[0]
    coulomb = 0.5 * np.einsum("kij,kij->k", dms, vj)
    ao = dft.numint.eval_ao(mol, grids.coords, deriv=1)
    xc_energy = []
    for o in orbitals.T:
        psi = np.array([component @ o for component in ao])
        rho = 2 * psi[0] * psi
        rho[0] = psi[0]**2
        density = rho[0].copy()
        if xc != "PBE":
            rho = density
        exc = dft.libxc.eval_xc(xc, (rho, np.zeros_like(rho)), spin=1)[0]
        xc_energy.append(np.dot(grids.weights, density * exc))
    return coulomb, np.array(xc_energy)


def run_uks(mol, xc, dm0=None):
    mf = dft.UKS(mol)
    mf.xc = xc
    mf.conv_tol = 1e-8
    mf.kernel(dm0=dm0)
    if not mf.converged:
        mf = mf.newton()
        mf.kernel()
    assert mf.converged
    return mf


def hydrogen_ion(distance, basis):
    return gto.M(atom=[["H", (0, 0, -distance / 2)], ["H", (0, 0, distance / 2)]],
                 unit="Bohr", basis=basis, charge=1, spin=1, verbose=0)


def bonding_orbital(mol):
    overlap = mol.intor("int1e_ovlp")[0, 1]
    return np.array([[1.0], [1.0]]) / np.sqrt(2 * (1 + overlap))


# Dilution law for local exchange, tested by quadrature on real 1s densities.
atom = gto.M(atom="H 0 0 0", basis="sto-3g", spin=1, verbose=0)
atom_grid = dft.gen_grid.Grids(atom).build()
j_atom, x_atom = orbital_self_energies(atom, atom_grid, np.ones((1, 1)), "LDA,")
FAR = 40.0
far_ion = hydrogen_ion(FAR, "sto-3g")
far_grid = dft.gen_grid.Grids(far_ion).build()
j_far, x_far = orbital_self_energies(far_ion, far_grid,
                                     bonding_orbital(far_ion), "LDA,")
assert abs(x_far[0] - 2**(-1 / 3) * x_atom[0]) < 1e-4
assert abs(j_far[0] - (j_atom[0] / 2 + 1 / (4 * FAR))) < 1e-4
print("H2+ LOCAL EXCHANGE, STO-3G, separation (bohr): %.0f" % FAR)
print("Atom: Hartree, exchange, sum (eV): %.3f %.3f %.3f"
      % (j_atom[0] * EV, x_atom[0] * EV, (j_atom + x_atom)[0] * EV))
print("Ion:  Hartree, exchange, sum (eV): %.3f %.3f %.3f"
      % (j_far[0] * EV, x_far[0] * EV, (j_far + x_far)[0] * EV))
print("Exchange ratio ion/atom: %.4f" % (x_far[0] / x_atom[0]))

# For one electron the half-scaled functional is a half-and-half hybrid.
HALF = "0.5*HF + 0.5*PBE, 0.5*PBE"
R_ION = 10.0
print("H2+ WITH PBE, separation (bohr): %.0f" % R_ION)
for basis in ("sto-3g", "cc-pvtz"):
    ion = hydrogen_ion(R_ION, basis)
    core = scf.hf.get_hcore(ion)
    levels, vectors = eigh(core, ion.intor("int1e_ovlp"))
    exact = levels[0] + ion.energy_nuc()
    guess = np.outer(vectors[:, 0], vectors[:, 0])
    guess = np.array([guess, np.zeros_like(guess)])
    full_run = run_uks(ion, "PBE", guess)
    half_run = run_uks(ion, HALF, guess)
    e_full = full_run.e_tot - exact
    e_half = half_run.e_tot - exact
    assert e_full < 0 and e_full / 2 - 1e-5 <= e_half < 0
    if basis == "sto-3g":
        j, x = orbital_self_energies(ion, full_run.grids,
                                     bonding_orbital(ion), "PBE")
        assert abs(e_full - (j + x)[0]) < 1e-5
        assert abs(e_half - 0.5 * (j + x)[0]) < 1e-5
    print("%s: exact energy in basis (eV): %.4f" % (basis, exact * EV))
    print("%s: errors alpha=0, 1/2 (eV): %.4f %.4f; ratio %.4f"
          % (basis, e_full * EV, e_half * EV, e_half / e_full))


def foster_boys(mol, orbitals, rng):
    """Maximize the sum of squared orbital centroids by pair rotations."""
    n = orbitals.shape[1]
    if n == 1:
        return orbitals
    c = orbitals @ np.linalg.qr(rng.normal(size=(n, n)))[0]
    r = np.einsum("pi,xpq,qj->xij", c, mol.intor("int1e_r"), c, optimize=True)
    for _ in range(500):
        largest = 0.0
        for i in range(n):
            for k in range(i + 1, n):
                d = 0.5 * (r[:, i, i] - r[:, k, k])
                m = r[:, i, k]
                g = 0.25 * np.arctan2(2 * d @ m, d @ d - m @ m)
                largest = max(largest, abs(g))
                rot = np.array([[np.cos(g), -np.sin(g)], [np.sin(g), np.cos(g)]])
                c[:, [i, k]] = c[:, [i, k]] @ rot
                r[:, :, [i, k]] = r[:, :, [i, k]] @ rot
                r[:, [i, k], :] = np.einsum("ab,xac->xbc", rot, r[:, [i, k], :])
        if largest < 1e-6:
            break
    return c


def pbe_and_pz(atoms, spin):
    """PBE energy, summed S, spin-up valence S and centroids along the axis."""
    mol = gto.M(atom=atoms, basis="6-311g*", spin=spin, verbose=0)
    mf = run_uks(mol, "PBE")
    rng = np.random.default_rng(7)
    total = 0.0
    up_valence = None
    for channel in range(2):
        occupied = mf.mo_coeff[channel][:, mf.mo_occ[channel] > 0]
        n_core = mol.natm
        core = foster_boys(mol, occupied[:, :n_core], rng)
        valence = foster_boys(mol, occupied[:, n_core:], rng)
        local = np.hstack([core, valence])
        j, x = orbital_self_energies(mol, mf.grids, local, "PBE")
        total += (j + x).sum()
        if channel == 0:
            z = np.einsum("pi,pq,qi->i", valence, mol.intor("int1e_r")[2], valence)
            up_valence = ((j + x)[n_core:], z)
    return mf.e_tot, total, up_valence


# Bond lengths (angstrom) and yardstick atomization energies (eV) are rough inputs.
CASES = (("N", 3, 0, 1.1, 9.9), ("O", 2, 2, 1.2, 5.2), ("F", 1, 0, 1.4, 1.7))
print("DIATOMICS, PBE/6-311G*, PZ on Foster-Boys orbitals")
all_errors = []
for symbol, atom_spin, mol_spin, length, rough in CASES:
    ea, sa, atom_up = pbe_and_pz([[symbol, (0, 0, 0)]], atom_spin)
    pair = [[symbol, (0, 0, -length / 2)], [symbol, (0, 0, length / 2)]]
    em, sm, mol_up = pbe_and_pz(pair, mol_spin)
    binding = [((2 * ea - em) - a * (2 * sa - sm)) * EV for a in ALPHAS]
    all_errors.append([b - rough for b in binding])
    print("%s2: length (angstrom) %.1f; rough measured (eV) %.1f"
          % (symbol, length, rough))
    print("%s2: atomization, alpha=0, 1/2, 1 (eV): %.2f %.2f %.2f"
          % ((symbol,) + tuple(binding)))
    if symbol == "F":
        bond_s = mol_up[0][np.argmin(abs(mol_up[1]))] * EV
        atom_s = atom_up[0].mean() * EV
        assert bond_s < atom_s
        print("F2 bond orbital S per electron (eV): %.3f" % bond_s)
        print("F atom mean spin-up valence S (eV): %.3f" % atom_s)
all_errors = np.array(all_errors)
print("Mean binding error, alpha=0, 1/2, 1 (eV): %.1f %.1f %.1f"
      % tuple(all_errors.mean(axis=0)))
print("Mean absolute error, alpha=0, 1/2, 1 (eV): %.1f %.1f %.1f"
      % tuple(abs(all_errors).mean(axis=0)))

print("finished without a failed check")
```

Running it gives:

```
MODEL: U, V, t (eV): 10.0 4.0 4.0
Shared-electron self-interaction s in bond (eV): -0.4685
Missing correlation c in bond (eV): 0.5440
Bond errors, alpha=0, 1/2, 1 (eV): -0.3930 0.0755 0.5440
Best alpha for this bond: 0.419
V/U below which s is negative: 0.5874
Window for |s| where 1/2 wins (eV): 0.3627 to 1.0880
Stretched-ion errors, alpha=0, 1/2, 1 (eV): -1.4685 -0.7343 0.0000
H2+ LOCAL EXCHANGE, STO-3G, separation (bohr): 40
Atom: Hartree, exchange, sum (eV): 10.539 -9.037 1.502
Ion:  Hartree, exchange, sum (eV): 5.440 -7.173 -1.733
Exchange ratio ion/atom: 0.7937
H2+ WITH PBE, separation (bohr): 10
sto-3g: exact energy in basis (eV): -12.6976
sto-3g: errors alpha=0, 1/2 (eV): -2.7146 -1.3573; ratio 0.5000
cc-pvtz: exact energy in basis (eV): -13.6107
cc-pvtz: errors alpha=0, 1/2 (eV): -2.2082 -1.0708; ratio 0.4849
DIATOMICS, PBE/6-311G*, PZ on Foster-Boys orbitals
N2: length (angstrom) 1.1; rough measured (eV) 9.9
N2: atomization, alpha=0, 1/2, 1 (eV): 10.42 9.83 9.24
O2: length (angstrom) 1.2; rough measured (eV) 5.2
O2: atomization, alpha=0, 1/2, 1 (eV): 6.17 4.95 3.74
F2: length (angstrom) 1.4; rough measured (eV) 1.7
F2: atomization, alpha=0, 1/2, 1 (eV): 2.20 1.40 0.59
F2 bond orbital S per electron (eV): -1.544
F atom mean spin-up valence S (eV): -0.737
Mean binding error, alpha=0, 1/2, 1 (eV): 0.7 -0.2 -1.1
Mean absolute error, alpha=0, 1/2, 1 (eV): 0.7 0.2 1.1
finished without a failed check
```
